# Spacer-squared mobility from a thick, uniformly doped remote slab: a numerical check

```python
"""
Remote-donor mobility of an ideal two-dimensional electron sheet.
Result under test, for strong screening and small-angle scattering:
    mu = 16 e kF^3 d^2 / (pi hbar N [1 - d^2/(d+W)^2])
d: spacer, W: ionized slab thickness, N: donor volume density,
n: sheet electron density, kF = sqrt(2 pi n).
For W >> d at fixed n and N this gives mu proportional to d^2.
Internal units: nm and eV; mobilities are returned in cm^2/(V s).
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded

HB2 = sc.hbar**2 / sc.m_e / sc.e * 1e18       # hbar^2/m_e, eV nm^2
E2 = sc.e / sc.epsilon_0 * 1e9                # e^2/epsilon_0, eV nm
HBAR = sc.hbar / sc.e                         # eV s
KB = sc.k / sc.e                              # eV/K

# Rough GaAs/AlGaAs material values and chosen device parameters
MASS, EPS = 0.067, 12.9
n_cm2, N_cm3 = 1.5e11, 1.5e17
n_e, N_d = n_cm2 * 1e-14, N_cm3 * 1e-21
spacers = (20.0, 40.0, 60.0)
spacer, slab, temperature = 40.0, 100.0, 1.0
offset, schottky = 0.25, 1.0                  # eV, rough values
background_cm3 = 1e14                         # rough value
deformation, mass_density, sound = 8.0, 5320.0, 5200.0  # eV, kg/m3, m/s

UX, UW = np.polynomial.legendre.leggauss(300)
UX, UW = (UX + 1) / 2, UW / 2
SX, SW = np.polynomial.legendre.leggauss(80)
SX, SW = (SX + 1) / 2, SW / 2


def depth_nodes(d, W):
    span = np.log1p(W / d)
    z = d * np.exp(span * SX)
    return z, SW * span * z


def potential(q, z, kF, mass=MASS, eps=EPS, b=None, gate=None, hubbard=False):
    """Screened donor potential in eV nm^2; b is the Fang-Howard parameter."""
    qtf = E2 * mass / (2 * np.pi * HB2 * eps)
    source, response = np.exp(-q * z), 1.0
    if b is not None:
        source = source * (b / (b + q))**3
        response = b * (8*b*b + 9*b*q + 3*q*q) / (8 * (b + q)**3)
    if gate is not None:
        source = source * -np.expm1(-2 * q * (gate - z))
        response = response * -np.expm1(-2 * q * gate)
    if hubbard:
        response = response * (1 - q / (2 * np.sqrt(q*q + kF*kF)))
    return E2 / (2 * eps) * source / (q + qtf * response)


def mobility(d, W, n=n_e, N=N_d, mass=MASS, eps=EPS, **model):
    """Golden-rule mobility by quadrature over angle and donor depth."""
    kF = np.sqrt(2 * np.pi * n)
    theta, w_theta = np.pi * UX**4, 4 * np.pi * UX**3 * UW
    q = 2 * kF * np.sin(theta / 2)
    z, w_z = depth_nodes(d, W)
    v = potential(q[:, None], z[None, :], kF, mass, eps, **model)
    angular = 2 * np.sin(theta / 2)**2 * w_theta
    width = N * mass / (np.pi * HB2) * (angular @ (v**2 @ w_z))
    return 1e4 * sc.e * HBAR / (mass * sc.m_e * width)


def thick_limit(d, n=n_e, N=N_d):
    kF = np.sqrt(2 * np.pi * n)
    return 16 * kF**3 * d**2 / (np.pi * HBAR * N) * 1e-14


def slab_limit(d, W):
    return thick_limit(d) / (1 - (d / (d + W))**2)


def exponent(function, d):
    step = 0.01
    return np.log(function(d*np.exp(step)) / function(d*np.exp(-step))) / (2*step)


def poisson_sheet(q, z0, left, right, h=0.1):
    """Finite-difference potential at the sheet; grounded outer boundaries."""
    count = int(round((right - left) / h)) - 1
    sheet = int(round(-left / h)) - 1
    donor = int(round((z0 - left) / h)) - 1
    bands = np.ones((3, count))
    bands[1] = -2 - (q * h)**2
    bands[1, sheet] -= h * E2 / EPS * MASS / (np.pi * HB2)
    rhs = np.zeros(count)
    rhs[donor] = -h * E2 / EPS
    return solve_banded((1, 1), bands, rhs)[sheet]


kF = np.sqrt(2 * np.pi * n_e)
qtf = E2 * MASS / (2 * np.pi * HB2 * EPS)
EF = HB2 * kF**2 / (2 * MASS)
C = E2 / EPS
b_fh = (33 * MASS * C * n_e / (8 * HB2))**(1 / 3)

# Screened potential from Poisson's equation, open and gated
for q in (0.02, 0.05):
    open_value = poisson_sheet(q, 60.0, -600.0, 600.0)
    gate_value = poisson_sheet(q, 60.0, -600.0, 140.0)
    assert abs(open_value / potential(q, 60.0, kF) - 1) < 2e-3
    assert abs(gate_value / potential(q, 60.0, kF, gate=140.0) - 1) < 2e-3

# Random donor positions: mean squared sum against incoherent addition
rng = np.random.default_rng(4)
q, donors, samples = 0.025, 60, 20000
x = rng.random((samples, donors)) * 2 * np.pi / q
z = spacer + slab * rng.random((samples, donors))
random_power = np.mean(abs(np.sum(np.exp(-q*z + 1j*q*x), axis=1))**2)
incoherent = donors * (np.exp(-2*q*spacer)
                       - np.exp(-2*q*(spacer + slab))) / (2*q*slab)
assert abs(random_power / incoherent - 1) < 0.04  # sampling error near 0.01

# Golden-rule prefactor: explicit final-state grid with a narrow Gaussian
step, sigma = 0.004 * kF, 0.02 * EF
axis = np.arange(-1.2 * kF, 1.2 * kF, step)
kx, ky = np.meshgrid(axis, axis)
energy = HB2 * (kx**2 + ky**2) / (2 * MASS)
shell = abs(energy - EF) < 5 * sigma
kx, ky, energy = kx[shell], ky[shell], energy[shell]
transfer = np.hypot(kx - kF, ky)
zs, wz = depth_nodes(20.0, slab)
power = np.zeros_like(kx)
for depth, weight in zip(zs, wz):
    power += weight * potential(transfer, depth, kF)**2
delta = np.exp(-((energy-EF)/sigma)**2 / 2) / (sigma*np.sqrt(2*np.pi))
state_sum = np.sum(power * (1 - kx/np.hypot(kx, ky)) * delta)
grid_width = 2 * np.pi * N_d * state_sum * step**2 / (2*np.pi)**2
grid_mobility = 1e4 * sc.e * HBAR / (MASS * sc.m_e * grid_width)
assert abs(grid_mobility / mobility(20.0, slab) - 1) < 0.01

# Closed mobility and exponent in the strongly screened regime
far = 2e4
for ratio in (0.1, 1.0, 5.0, 1000.0):
    W = ratio * far
    r = far / (far + W)
    assert abs(mobility(far, W) / slab_limit(far, W) - 1) < 2e-3
    slope = exponent(lambda d: mobility(d, W), far)
    assert abs(slope - (2 + 2*r*r/(1+r))) < 2e-3
base = mobility(far, 1000*far)
assert abs(mobility(far, 1000*far, n=2*n_e) / base - 2**1.5) < 3e-3
assert abs(mobility(far, 1000*far, mass=2*MASS) / base - 1) < 2e-3
assert abs(mobility(far, 1000*far, eps=0.7*EPS) / base - 1) < 2e-3

# Leading finite-screening and finite-layer-width corrections
d = 2000.0
correction = mobility(d, 1000*d) / thick_limit(d) - 1
assert abs(correction * qtf * d / 2 - 1) < 0.01
correction = mobility(d, 1000*d, b=b_fh) / thick_limit(d) - 1
assert abs(correction * d / (2/qtf + 9/(4*b_fh)) - 1) < 0.02
slope = exponent(lambda s: mobility(s, 1000*s), d)
assert abs((2 - slope) * qtf * d / 2 - 1) < 0.02

# Fang-Howard form factors from their defining integrals
zg = (np.arange(1200) + 0.5) * (30 / b_fh / 1200)
dz = zg[1] - zg[0]
density = b_fh**3 * zg**2 * np.exp(-b_fh*zg) / 2
for q in (0.025, 0.1):
    source = np.sum(density * np.exp(-q*zg)) * dz
    kernel = np.exp(-q * abs(zg[:, None] - zg[None, :]))
    response = density @ kernel @ density * dz**2
    direct = C / 2 * source / (q + qtf * response)
    assert abs(direct / potential(q, 0.0, kF, b=b_fh) - 1) < 1e-3


def rms_potential(d, W):
    """Root mean square screened potential by quadrature, eV."""
    z, w_z = depth_nodes(d, W)
    q = 30 / d * UX**2
    w_q = 60 / d * UX * UW
    v = potential(q[:, None], z[None, :], kF)
    return np.sqrt(N_d * ((q*w_q) @ (v**2 @ w_z)) / (2*np.pi))


rms_closed = np.pi*HB2/MASS * np.sqrt(N_d/(8*np.pi)*(1/far - 1/(2*far)))
assert abs(rms_potential(far, far) / rms_closed - 1) < 2e-3

# Band profile of the fully depleted slab, with no substrate field
subband = 5 * HB2 * b_fh**2 / (8 * MASS)
interface = offset - subband - EF


def barrier_minimum(d):
    return interface - C*n_e*d - C*n_e**2/(2*N_d)


edge_min = barrier_minimum(spacer)
edge_gate = edge_min + C*(N_d*slab - n_e)**2/(2*N_d)
zp = np.linspace(0, spacer + slab, 14001)
gradient = -C * (n_e - N_d*np.maximum(zp - spacer, 0))
increments = (gradient[1:] + gradient[:-1]) * np.diff(zp) / 2
profile = interface + np.r_[0, np.cumsum(increments)]
assert abs(profile.min() - edge_min) < 1e-5
assert abs(profile[-1] - edge_gate) < 1e-5
for d in spacers:
    assert barrier_minimum(d) > 0
largest_spacer = barrier_minimum(0.0) / (C*n_e)
bias_change = C*n_e*(spacers[-1] - spacers[0])
max_field = 10 * max(abs(gradient))
tunnel = 2*np.sqrt(2*MASS*edge_min/HB2)*(spacer + slab)

# Effects outside the ideal-sheet model, each compared with the same result
ideal = mobility(spacer, slab)
wide = mobility(spacer, slab, b=b_fh)
gated = mobility(spacer, slab, gate=spacer + slab)
local = mobility(spacer, slab, hubbard=True)
background = mobility(0.01, 1e4, N=background_cm3*1e-21) / 2
phonon_rate = (MASS*sc.m_e*(deformation*sc.e)**2*sc.k*temperature
               * 3*b_fh*1e9/16 / (sc.hbar**3*mass_density*sound**2))
phonon = 1e4 * sc.e / (MASS*sc.m_e*phonon_rate)
xt = np.linspace(-15, 15, 61)
thermal_weight = 1 / np.cosh(xt/2)**2
relative_E = 1 + KB*temperature*xt/EF
thermal_values = np.array([mobility(spacer, slab, n=n_e*t) for t in relative_E])
thermal = np.sum(thermal_weight*relative_E*thermal_values)/np.sum(thermal_weight)

print(f"Electron density: {n_cm2:.2e} cm^-2")
print(f"Donor density: {N_cm3:.2e} cm^-3")
print(f"Ionized slab thickness: {slab:.0f} nm")
print(f"Effective mass: {MASS:.3f} m_e; relative permittivity: {EPS:.1f}")
print(f"Fermi wavenumber: {kF:.4f} nm^-1")
print(f"Screening wavenumber: {qtf:.4f} nm^-1")
print(f"Fermi energy: {1000*EF:.2f} meV")
for d in spacers:
    print(f"Spacer {d:.0f} nm: kF*d = {kF*d:.2f}, qTF*d = {qtf*d:.2f}")
    print(f"  thick-limit mobility: {thick_limit(d):.3e} cm^2/Vs")
    print(f"  finite-slab limit: {slab_limit(d, slab):.3e} cm^2/Vs")
    print(f"  full ideal-sheet integral: {mobility(d, slab):.3e} cm^2/Vs")
    print(f"  full local exponent: {exponent(lambda s: mobility(s, slab), d):.3f}")
    print(f"  lowest barrier edge above E_F: {barrier_minimum(d):.3f} eV")
for d in (40.0, 400.0, 4000.0):
    slope = exponent(lambda s: mobility(s, 1000*s), d)
    print(f"Exponent at W/d=1000, d={d:.0f} nm: {slope:.4f}")
W0 = n_e / N_d
r0 = spacer / (spacer + W0)
print(f"Ionized thickness n/N without gate or surface depletion: {W0:.1f} nm")
print(f"Limit mobility at d=40 nm, W=n/N: {slab_limit(spacer,W0):.3e} cm^2/Vs")
print(f"Limit exponent at d=40 nm, fixed n and W=n/N: {2+2*r0*r0/(1+r0):.3f}")
print("Changes below: d=40 nm, relative to full ideal-sheet result")
print(f"Mean electron depth 3/b: {3/b_fh:.2f} nm")
print(f"Electron-layer width: {100*(wide/ideal-1):+.1f} %")
print(f"Gate screening: {100*(gated/ideal-1):+.1f} %")
print(f"Hubbard local field: {100*(local/ideal-1):+.1f} %")
print(f"Background impurity density: {background_cm3:.1e} cm^-3")
print(f"Background-only mobility: {background:.3e} cm^2/Vs")
print(f"Background added: {100*(1/(1+ideal/background)-1):+.1f} %")
print(f"Temperature: {temperature:.1f} K")
print(f"Deformation-potential phonon mobility (classical populations, underestimate): {phonon:.3e} cm^2/Vs")
print(f"Deformation-potential phonons added (classical populations, overestimate): {100*(1/(1+ideal/phonon)-1):+.1f} %")
print(f"Thermal smearing: {100*(thermal/ideal-1):+.3f} %")
print(f"RMS potential: {1000*rms_potential(spacer,slab):.2f} meV")
print(f"RMS potential / Fermi energy: {rms_potential(spacer,slab)/EF:.3f}")
print(f"Largest barrier field: {max_field:.3f} MV/cm")
print(f"Rough band offset used: {offset:.2f} eV")
print(f"Largest spacer with barrier edge above E_F: {largest_spacer:.1f} nm")
print(f"Barrier edge at gate above Fermi level: {edge_gate:.3f} eV")
print(f"Gate bias for {schottky:.1f} eV Schottky barrier: {schottky-edge_gate:+.3f} V")
print(f"Gate-bias change, smallest to largest spacer: {bias_change:+.3f} V")
print(f"Tunnelling exponent, lower bound: {tunnel:.0f}")
print("verified")
```

It prints:

```
Electron density: 1.50e+11 cm^-2
Donor density: 1.50e+17 cm^-3
Ionized slab thickness: 100 nm
Effective mass: 0.067 m_e; relative permittivity: 12.9
Fermi wavenumber: 0.0971 nm^-1
Screening wavenumber: 0.1963 nm^-1
Fermi energy: 5.36 meV
Spacer 20 nm: kF*d = 1.94, qTF*d = 3.93
  thick-limit mobility: 1.888e+05 cm^2/Vs
  finite-slab limit: 1.942e+05 cm^2/Vs
  full ideal-sheet integral: 2.803e+05 cm^2/Vs
  full local exponent: 1.817
  lowest barrier edge above E_F: 0.164 eV
Spacer 40 nm: kF*d = 3.88, qTF*d = 7.85
  thick-limit mobility: 7.552e+05 cm^2/Vs
  finite-slab limit: 8.223e+05 cm^2/Vs
  full ideal-sheet integral: 1.031e+06 cm^2/Vs
  full local exponent: 1.956
  lowest barrier edge above E_F: 0.122 eV
Spacer 60 nm: kF*d = 5.82, qTF*d = 11.78
  thick-limit mobility: 1.699e+06 cm^2/Vs
  finite-slab limit: 1.977e+06 cm^2/Vs
  full ideal-sheet integral: 2.332e+06 cm^2/Vs
  full local exponent: 2.075
  lowest barrier edge above E_F: 0.080 eV
Exponent at W/d=1000, d=40 nm: 1.8238
Exponent at W/d=1000, d=400 nm: 1.9755
Exponent at W/d=1000, d=4000 nm: 1.9975
Ionized thickness n/N without gate or surface depletion: 10.0 nm
Limit mobility at d=40 nm, W=n/N: 2.098e+06 cm^2/Vs
Limit exponent at d=40 nm, fixed n and W=n/N: 2.711
Changes below: d=40 nm, relative to full ideal-sheet result
Mean electron depth 3/b: 15.24 nm
Electron-layer width: +36.2 %
Gate screening: +23.8 %
Hubbard local field: -19.9 %
Background impurity density: 1.0e+14 cm^-3
Background-only mobility: 7.000e+06 cm^2/Vs
Background added: -12.8 %
Temperature: 1.0 K
Deformation-potential phonon mobility (classical populations, underestimate): 8.666e+07 cm^2/Vs
Deformation-potential phonons added (classical populations, overestimate): -1.2 %
Thermal smearing: +0.161 %
RMS potential: 1.08 meV
RMS potential / Fermi energy: 0.202
Largest barrier field: 0.189 MV/cm
Rough band offset used: 0.25 eV
Largest spacer with barrier edge above E_F: 98.2 nm
Barrier edge at gate above Fermi level: 0.975 eV
Gate bias for 1.0 eV Schottky barrier: +0.025 V
Gate-bias change, smallest to largest spacer: +0.084 V
Tunnelling exponent, lower bound: 130
verified
```
